# Ambipolar diffusion in electronegative plasma and its limit of twice free diffusion: a program that tests the result

```python
"""Ambipolar diffusion of positive ions in an electronegative plasma.

Result under test, for Gamma_plus = -Da * grad(n_plus):
  Da = (Dp + K) / (1 + K*(f/Dm + (1-f)/De)),
  K  = mu_p*Te*(1+alpha)/(1+alpha*Te/Tm).
p, m, e: positive ions, negative ions, electrons. Temperatures T in volts,
mobilities mu in m^2/(V s), D = mu*T, alpha = n_m/n_e,
f = Gamma_m/Gamma_p; the net current is zero.
For f = 0, Tp = Tm and large alpha, Da approaches 2*Dp (if Dp << De).
"""
import numpy as np
import sympy as sp
from scipy.constants import e as q_e, epsilon_0
from scipy.integrate import solve_bvp, solve_ivp
from scipy.optimize import brentq


def ambipolar(alpha, f, mob, temp):
    mp, mm, me = mob
    tp, tm, te = temp
    k = mp * te * (1 + alpha) / (1 + alpha * te / tm)
    return (mp * tp + k) / (1 + k * (f / (mm * tm) + (1 - f) / (me * te)))


# Symbolic elimination, starting from the three flux equations
a, f, flux, ne = sp.symbols("a f flux ne", positive=True)
mp, mm, me, tp, tm, te = sp.symbols("mp mm me tp tm te", positive=True)
field, gp, gm, ge = sp.symbols("field gp gm ge")
solution = sp.solve([
    flux + mp * tp * gp - mp * ne * (1 + a) * field,
    f * flux + mm * tm * gm + mm * a * ne * field,
    (1 - f) * flux + me * te * ge + me * ne * field,
    gp - gm - ge], [field, gp, gm, ge], dict=True)[0]
da_symbolic = sp.cancel(-flux / solution[gp])
da_formula = ambipolar(a, f, (mp, mm, me), (tp, tm, te))
assert sp.cancel(sp.together(da_symbolic - da_formula)) == 0

u = sp.symbols("u", positive=True)


def high_alpha_limit(expression):
    return sp.cancel(sp.together(expression.subs(a, 1 / u))).subs(u, 0)


equal_limit = high_alpha_limit(da_symbolic.subs({mm: mp, tm: tp}))
dp_s, de_s = mp * tp, me * te
expected = 2 * dp_s / (1 + f + (1 - f) * dp_s / de_s)
assert sp.cancel(sp.together(equal_limit - expected)) == 0
trapped_limit = high_alpha_limit(da_symbolic.subs(f, 0))
fast_electrons = sp.limit(trapped_limit, me, sp.oo)
assert sp.simplify(fast_electrons - dp_s * (1 + tm / tp)) == 0
no_negative = da_symbolic.subs({f: 0, a: 0})
usual = (me * dp_s + mp * de_s) / (me + mp)
assert sp.cancel(sp.together(no_negative - usual)) == 0

# Model parameters
T_ion, T_el = 0.03, 3.0
mu_ion, mu_el = 0.5, 200.0
half_width, n_e0, source = 0.02, 1e16, 5e18
D_ion = mu_ion * T_ion
gamma = T_el / T_ion
mob0 = (mu_ion, mu_ion, mu_el)
temp0 = (T_ion, T_ion, T_el)
lam2 = epsilon_0 * T_ion / (q_e * n_e0 * half_width**2)
drive0 = source * half_width**2 / (D_ion * n_e0)


def slab(alpha0, share, drive, mob, temp):
    """Steady slab inside a wider plasma, with Poisson's equation.

    Densities are in n_e0, position in half_width, field in T_ion/half_width.
    The outer field value comes from a neutral integration; neutrality is
    not imposed in the interior.
    """
    r = np.array(mob) / mu_ion
    t = np.array(temp) / T_ion

    def neutral_field(x, n_m, n_e):
        g = drive * x
        top = g * (1 / (r[0] * t[0]) - share / (r[1] * t[1])
                   - (1 - share) / (r[2] * t[2]))
        return top / ((n_m + n_e) / t[0] + n_m / t[1] + n_e / t[2])

    def negative_slopes(x, n_m, n_e, e_x):
        g = drive * x
        return ((-n_m * e_x - share * g / r[1]) / t[1],
                (-n_e * e_x - (1 - share) * g / r[2]) / t[2])

    def neutral_rhs(x, y):
        return negative_slopes(x, y[0], y[1], neutral_field(x, y[0], y[1]))

    mesh = np.linspace(0, 1, 401)
    start = solve_ivp(neutral_rhs, (0, 1), [alpha0, 1.0], t_eval=mesh,
                      rtol=1e-9, atol=1e-11)
    assert start.success
    n_m, n_e = start.y
    e_guess = neutral_field(mesh, n_m, n_e)

    def rhs(x, y):
        dm, de = negative_slopes(x, y[1], y[2], y[3])
        dp = (y[0] * y[3] - drive * x / r[0]) / t[0]
        return np.vstack((dp, dm, de, (y[0] - y[1] - y[2]) / lam2))

    def boundary(left, right):
        return np.array([left[1] - alpha0, left[2] - 1, left[3],
                         right[3] - e_guess[-1]])

    result = solve_bvp(rhs, boundary, mesh,
                       np.vstack((n_m + n_e, n_m, n_e, e_guess)),
                       tol=1e-5, max_nodes=20000)
    assert result.success, result.message
    return result.sol


# Measured flux-to-gradient ratio against the formula
unequal_mob = (mu_ion, 0.8, mu_el)
unequal_temp = (0.05, 0.03, T_el)
cases = [
    ("trapped, weak", 0.2, 0.0, 1.0, mob0, temp0),
    ("trapped, medium", 1.0, 0.0, 2.0, mob0, temp0),
    ("trapped, strong", 10.0, 0.0, drive0, mob0, temp0),
    ("half shared", 10.0, 0.5, 8.0, mob0, temp0),
    ("paired loss", 10.0, 1.0, drive0, mob0, temp0),
    ("unequal ions", 5.0, 0.3, 8.0, unequal_mob, unequal_temp)]
profiles = {}
print("Slab test at x = 1 cm: alpha, f, measured Da/D0, formula Da/D0")
print("  (D0 = 0.5 m^2/(V s) x 0.03 V in every row)"
      if (mu_ion, T_ion) == (0.5, 0.03) else "  (D0 = mu_ion*T_ion)")
worst = 0.0
for name, alpha0, share, drive, mob, temp in cases:
    profile = slab(alpha0, share, drive, mob, temp)
    profiles[name] = profile
    for x in (0.2, 0.5, 0.8):
        y, slope = profile(x), profile(x, 1)
        local_alpha = y[1] / y[2]
        measured = -drive * x / slope[0]
        predicted = ambipolar(local_alpha, share, mob, temp) / D_ion
        error = abs(measured / predicted - 1)
        worst = max(worst, error)
        assert error < 5e-4, (name, x, measured, predicted)
        if x == 0.5:
            print(f"  {name:16s} {local_alpha:7.3f} {share:4.1f}"
                  f" {measured:8.4f} {predicted:8.4f}")
print(f"Largest relative difference, all positions: {worst:.1e}")


# Boltzmann-ratio gradients, with the field found from zero current
def shared_closure(alpha):
    g_e, g_m = -1.0, -gamma * alpha
    g_p = g_e + g_m

    def fluxes(e_x):
        return (-D_ion * g_p + mu_ion * (1 + alpha) * e_x,
                -D_ion * g_m - mu_ion * alpha * e_x,
                -mu_el * T_el * g_e - mu_el * e_x)

    def current(e_x):
        p, m, el = fluxes(e_x)
        return p - m - el

    e_x = brentq(current, -10 * T_el, 10 * T_el, xtol=1e-13, rtol=1e-14)
    p, m, _ = fluxes(e_x)
    return -p / g_p, m / p


print("Inputs")
print(f"  Te = {T_el} V, ion temperatures = {T_ion} V, gamma = {gamma:.0f}")
print(f"  ion mobilities = {mu_ion} m^2/(V s), electron = {mu_el} m^2/(V s)")
print(f"  D+ = {D_ion:.4f} m^2/s, De = {mu_el*T_el:.0f} m^2/s")
print(f"  D+/De = {D_ion/(mu_el*T_el):.2e}, mu_e/mu_i = {mu_el/mu_ion:.0f}")
print("alpha, trapped Da/D+, closure Da/D+, closure f")
for alpha in (0.0, 0.01, 0.1, 1.0, 10.0, 100.0, 200.0, 1e3, 1e5):
    trapped = ambipolar(alpha, 0.0, mob0, temp0)
    closure, share = shared_closure(alpha)
    share_formula = mu_ion * alpha / (mu_el + mu_ion * alpha)
    assert abs(share - share_formula) < 1e-6
    from_formula = ambipolar(alpha, share_formula, mob0, temp0)
    assert abs(closure / from_formula - 1) < 1e-6
    simple = 2 + (gamma - 1) / (1 + gamma * alpha)
    assert abs(trapped / D_ion / simple - 1) < 1.01 * mu_ion / mu_el
    print(f"  {alpha:9.2f} {trapped/D_ion:9.4f} {closure/D_ion:9.4f}"
          f" {share:8.5f}")
assert abs(shared_closure(1e7)[0] / D_ion - 1) < 1e-3
alpha_5 = brentq(lambda v: ambipolar(v, 0.0, mob0, temp0) / D_ion - 2.1,
                 1, 100)
print(f"Trapped Da is 5 % above 2 D+ at alpha = {alpha_5:.2f}")
hot_negative = ambipolar(1e6, 0.0, mob0, (T_ion, 2 * T_ion, T_el)) / D_ion
print(f"Trapped, T-/T+ = 2, alpha = 1e6: Da/D+ = {hot_negative:.4f}")

# Worked slab, read from the Poisson solutions
print("Slab example")
print(f"  half-width = {100*half_width:.0f} cm (a cut, not a wall), central ne = {n_e0:.1e} m^-3")
print(f"  central alpha = 10, source = {source:.1e} m^-3 s^-1"
      if cases[2][1] == 10 else "  central alpha differs from 10")
x_mid = 0.5
position = x_mid * half_width
flux_mid = source * position
print(f"  positive-ion flux at 1 cm = {flux_mid:.3e} m^-2 s^-1")
drops = {}
for name in ("trapped, strong", "paired loss"):
    profile = profiles[name]
    y, slope = profile(x_mid), profile(x_mid, 1)
    drops[name] = (profile(0.0)[0] - y[0]) * n_e0
    e_field = y[3] * T_ion / half_width
    diffusive = -D_ion * slope[0] * n_e0 / half_width
    driven = mu_ion * y[0] * n_e0 * e_field
    assert abs((diffusive + driven) / flux_mid - 1) < 1e-3
    print(f"  {name}: n+(0) = {profile(0.0)[0]*n_e0:.4e} m^-3")
    print(f"    n+(1 cm) = {y[0]*n_e0:.4e}, drop = {drops[name]:.4e} m^-3")
    print(f"    field = {e_field:.4f} V/m")
    print(f"    diffusive flux = {diffusive:.3e} m^-2 s^-1")
    print(f"    field-driven flux = {driven:.3e} m^-2 s^-1")
ratio = drops["paired loss"] / drops["trapped, strong"]
print(f"  drop ratio, paired/trapped = {ratio:.4f}")
parabola = source * position**2 / (4 * D_ion)
print(f"  drop for constant Da = 2 D+: {parabola:.4e} m^-3")
assert abs(drops["trapped, strong"] / parabola - 1) < 0.08
assert abs(drops["paired loss"] / (2 * parabola) - 1) < 1e-3

y, slope = profiles["trapped, strong"](x_mid), profiles["trapped, strong"](x_mid, 1)
balance = -(T_el / T_ion) * slope[2] / (y[2] * y[3])
alpha_mid = y[1] / y[2]
da_mid = ambipolar(alpha_mid, 0.0, mob0, temp0)
balance_formula = 1 + mu_ion / mu_el * (1 + alpha_mid) / (1 - D_ion / da_mid)
assert abs(balance / balance_formula - 1) < 1e-3
print(f"  trapped: -Te*grad(ne)/(ne*E) at 1 cm = {balance:.4f}")
print(f"  trapped: Da at 1 cm = {da_mid:.5f} m^2/s")
print("done: every assertion held")
```

Running it gives:

```
Slab test at x = 1 cm: alpha, f, measured Da/D0, formula Da/D0
  (D0 = 0.5 m^2/(V s) x 0.03 V in every row)
  trapped, weak      0.183  0.0   7.1287   7.1287
  trapped, medium    0.919  0.0   3.0656   3.0656
  trapped, strong    9.216  0.0   2.1072   2.1072
  half shared        9.265  0.5   1.3562   1.3562
  paired loss        8.333  1.0   1.0000   1.0000
  unequal ions       4.576  0.3   2.3473   2.3473
Largest relative difference, all positions: 1.4e-06
Inputs
  Te = 3.0 V, ion temperatures = 0.03 V, gamma = 100
  ion mobilities = 0.5 m^2/(V s), electron = 200.0 m^2/(V s)
  D+ = 0.0150 m^2/s, De = 600 m^2/s
  D+/De = 2.50e-05, mu_e/mu_i = 400
alpha, trapped Da/D+, closure Da/D+, closure f
       0.00  100.7481  100.7481  0.00000
       0.01   51.4351   51.3703  0.00002
       0.10   10.9973   10.9698  0.00025
       1.00    2.9801    2.9654  0.00249
      10.00    2.0988    2.0441  0.02439
     100.00    2.0098    1.6721  0.20000
     200.00    2.0049    1.5018  0.33333
    1000.00    2.0009    1.1668  0.71429
  100000.00    2.0000    1.0020  0.99602
Trapped Da is 5 % above 2 D+ at alpha = 9.88
Trapped, T-/T+ = 2, alpha = 1e6: Da/D+ = 2.9999
Slab example
  half-width = 2 cm (a cut, not a wall), central ne = 1.0e+16 m^-3
  central alpha = 10, source = 5.0e+18 m^-3 s^-1
  positive-ion flux at 1 cm = 5.000e+16 m^-2 s^-1
  trapped, strong: n+(0) = 1.1000e+17 m^-3
    n+(1 cm) = 1.0207e+17, drop = 7.9255e+15 m^-3
    field = 0.5148 V/m
    diffusive flux = 2.373e+16 m^-2 s^-1
    field-driven flux = 2.627e+16 m^-2 s^-1
  paired loss: n+(0) = 1.1000e+17 m^-3
    n+(1 cm) = 9.3333e+16, drop = 1.6667e+16 m^-3
    field = 0.0000 V/m
    diffusive flux = 5.000e+16 m^-2 s^-1
    field-driven flux = 1.740e-03 m^-2 s^-1
  drop ratio, paired/trapped = 2.1029
  drop for constant Da = 2 D+: 8.3333e+15 m^-3
  trapped: -Te*grad(ne)/(ne*E) at 1 cm = 1.0486
  trapped: Da at 1 cm = 0.03161 m^2/s
done: every assertion held
```
